\section*{Transport cross section in two dimensions and the Aharonov–Bohm flux line}

\section{What dimensions and symmetry already fix}

A particle of wave number $k$ moves in a plane and meets a thin, impenetrable line carrying magnetic flux. Let $\alpha$ be the flux in units of $h/e$, with the sign of the charge absorbed in it. In two dimensions a cross section is a rate divided by a flux per unit length, so it is a length. The line has no radius, and the only length in the problem is $1/k$. Any finite cross section must therefore be
\[
\sigma=\frac{C(\alpha)}{k}.
\]

Two symmetries restrict $C$. Reflection, $\theta\to-\theta$, turns $\alpha$ into $-\alpha$, so a cross section with an even angular weight has $C(-\alpha)=C(\alpha)$. The flux enters through $-i\partial_\theta-\alpha$, and
\[
(-i\partial_\theta-\alpha-1)\,e^{i\theta}\psi=e^{i\theta}(-i\partial_\theta-\alpha)\psi .
\]
The factor $e^{i\theta}$ is single-valued and changes no density or current. Hence $C(\alpha+1)=C(\alpha)$, and $C$ vanishes at integers because it vanishes at $\alpha=0$. It remains to find $C$, and to see which cross sections are finite. The one that matters for resistance is
\begin{equation}
\sigma_{\rm tr}=\int_{-\pi}^{\pi}(1-\cos\theta)\,|f(\theta)|^2\,d\theta ,
\label{def}
\end{equation}
where $\psi\to e^{ikx}+f(\theta)e^{ikr}/\sqrt r$ far from a scatterer of short range. For the flux line the incident wave $e^{ikx}$ carries an extra phase factor, treated below.

\section{Simple case: one scattered wave}

Take any axially symmetric, elastic scatterer. The plane wave is $e^{ikx}=\sum_m i^{|m|}J_{|m|}(kr)e^{im\theta}$, with $m$ over all integers. Since $J_{|m|}\to\sqrt{2/\pi kr}\,\cos(kr-|m|\pi/2-\pi/4)$,
\[
i^{|m|}J_{|m|}\to\frac{e^{i(kr-\pi/4)}+(-1)^m e^{-i(kr-\pi/4)}}{\sqrt{2\pi kr}} .
\]
The scatterer leaves the incoming part alone. It conserves the current in each $m$, so it can only multiply the outgoing part by a phase $e^{2i\delta_m}$. Subtracting the plane wave gives
\begin{equation}
f=\frac{e^{-i\pi/4}}{\sqrt{2\pi k}}F(\theta),\quad F=\sum_m a_me^{im\theta},\quad a_m=e^{2i\delta_m}-1 .
\label{f}
\end{equation}
Because $|a_m|^2=4\sin^2\delta_m$ and different $m$ are orthogonal,
\[
\sigma_{\rm tot}=\int|f|^2d\theta=\frac{1}{2\pi k}\,2\pi\sum_m|a_m|^2=\frac4k\sum_m\sin^2\delta_m .
\]

If only $\delta_0$ is nonzero, $f$ does not depend on angle. The cosine in (\ref{def}) then integrates to zero, and $\sigma_{\rm tr}=\sigma_{\rm tot}=(4/k)\sin^2\delta_0$. With more waves, the cosine couples neighbouring values of $m$.

\section{All waves}

The weight can be written as a square:
\[
|1-e^{i\theta}|^2=2-2\cos\theta
\quad\Rightarrow\quad
1-\cos\theta=\tfrac12|1-e^{i\theta}|^2 .
\]
Multiplying $F$ by $1-e^{i\theta}$ shifts one copy of the series by one unit of $m$:
\[
(1-e^{i\theta})F=\sum_m(a_m-a_{m-1})e^{im\theta}.
\]
Parseval's theorem now gives
\[
\sigma_{\rm tr}=\frac12\,\frac1{2\pi k}\,2\pi\sum_m|a_m-a_{m-1}|^2 .
\]
The constants $-1$ cancel in the difference:
\begin{align*}
a_m-a_{m-1}&=e^{2i\delta_m}-e^{2i\delta_{m-1}}\\
&=2i\,e^{i(\delta_m+\delta_{m-1})}\sin(\delta_m-\delta_{m-1}).
\end{align*}
Its squared modulus is $4\sin^2(\delta_m-\delta_{m-1})$. Relabelling $m\to m+1$,
\begin{equation}
\boxed{\;\sigma_{\rm tr}=\frac2k\sum_{m=-\infty}^{\infty}\sin^2(\delta_m-\delta_{m+1})\;}
\label{main}
\end{equation}

No relation between $\delta_m$ and $\delta_{-m}$ was used, so the result covers scatterers that distinguish left from right. Nor was $\sum|a_m|^2$ split off. It is enough that the sum of squared differences converges, even if $\sigma_{\rm tot}$ is infinite.

\textbf{Limit: one wave.} With only $\delta_0\neq0$, the pairs $(-1,0)$ and $(0,1)$ each give $\sin^2\delta_0$. The result is $(4/k)\sin^2\delta_0$, as before.

\textbf{Limit: classical paths.} Let many waves contribute, with $\delta_m$ smooth. The phase $2\delta_m+m\theta$ in $F$ is stationary at $\theta=-2\,d\delta_m/dm$, so the deflection $\Theta$ has magnitude $2|d\delta_m/dm|$. With impact parameter $b=m/k$, the sum becomes $k\int db$, and
\[
\sigma_{\rm tr}\to\frac2k\,k\!\int\!\sin^2\frac\Theta2\,db=\int(1-\cos\Theta)\,db .
\]
For a hard disc of radius $R$, specular reflection gives $b=R\cos(\Theta/2)$, so $1-\cos\Theta=2(1-b^2/R^2)$ and the integral is $8R/3$. At $kR=3$ this means $k\sigma_{\rm tr}=8$. The quantum phase shifts, $\tan\delta_m=J_m(kR)/Y_m(kR)$, give $k\sigma_{\rm tr}=9.41$ and $k\sigma_{\rm tot}=14.83$. As a test, the scattered wave was built from the condition $\psi=0$ on the disc and integrated over angle at $kr=10^5$. It reproduced both sums to within one part in $10^3$.

\section{Why this cross section sets the resistance}

Let $n_v$ identical scatterers per unit area act independently on carriers of speed $v$, mass $m_*$ and areal density $n$. Write vectors as complex numbers, such as $P=P_x+iP_y$ for the momentum per area. A carrier moving along $\theta'$ turns by $\varphi$ at the rate $n_vv|f(\varphi)|^2d\varphi$, and its momentum $pe^{i\theta'}$ changes by $-pe^{i\theta'}(1-e^{i\varphi})$. At low temperature the disturbed carriers all lie at the Fermi energy, so one rate applies:
\[
\frac{dP}{dt}=nqE-n_vv(\sigma_{\rm tr}-i\sigma_\perp)P,\qquad
\sigma_\perp=\int\sin\varphi\,|f|^2d\varphi .
\]
In the steady state, with current density $J=qP/m_*$,
\[
E=\frac{m_*n_vv}{nq^2}(\sigma_{\rm tr}-i\sigma_\perp)J .
\]
For $J$ along $x$, the real part is the longitudinal field. With $m_*v=\hbar k$ and $q^2=e^2$,
\begin{equation}
\rho_{xx}=\frac{\hbar k\,n_v\sigma_{\rm tr}}{ne^2},\qquad
\mu\equiv\frac1{ne\rho_{xx}}=\frac{e}{\hbar k\,n_v\sigma_{\rm tr}} .
\label{rho}
\end{equation}
Skew scattering adds a transverse field and leaves $\rho_{xx}$ unchanged. Other independent scatterers at the same energy add their own $\rho_{xx}$.

This was tested with seven random phase shifts for which $\delta_m\neq\delta_{-m}$. The Boltzmann equation was solved on 400 directions and the conductivity tensor inverted. Its $\rho_{xx}$ corresponded to (\ref{main}) to within one part in $10^7$.

\section{The flux line}

Outside the line there is no field, but $m$ is replaced by $m-\alpha$ in the radial equation:
\[
u''+\frac{u'}r+\left[k^2-\frac{(m-\alpha)^2}{r^2}\right]u=0 .
\]
The solution that stays finite at the line is $J_\nu(kr)$ with $\nu=|m-\alpha|$. Comparing $\cos(kr-\nu\pi/2-\pi/4)$ with $\cos(kr-|m|\pi/2-\pi/4+\delta_m)$,
\[
\delta_m=\frac\pi2\bigl(|m|-|m-\alpha|\bigr).
\]
Take $\alpha>0$ and not an integer, with $N$ its integer part. Then
\[
\delta_m=\begin{cases}
\pi\alpha/2, & m>\alpha,\\
\pi m-\pi\alpha/2, & 0\le m<\alpha,\\
-\pi\alpha/2, & m<0.
\end{cases}
\]
The term $\pi m$ has no effect on $e^{2i\delta_m}$. Modulo $\pi$, the phase shift is therefore $-\pi\alpha/2$ up to $m=N$ and $+\pi\alpha/2$ from $m=N+1$ on. One neighbouring pair differs, by $\pi\alpha$, and (\ref{main}) gives
\begin{equation}
\boxed{\;\sigma_{\rm tr}=\frac2k\sin^2\pi\alpha\;}
\label{ab}
\end{equation}
Negative $\alpha$ follows by reflection. The function $C=2\sin^2\pi\alpha$ is even and has period one, as required. For weak flux it is $2\pi^2\alpha^2$, and its largest value, at half-integer flux, is 2.

\subsection{The angular distribution}

The difference series has a single term:
\[
(1-e^{i\theta})F=(e^{i\pi\alpha}-e^{-i\pi\alpha})e^{i(N+1)\theta}=2i\sin(\pi\alpha)\,e^{i(N+1)\theta}.
\]
Since $1-e^{i\theta}=-2ie^{i\theta/2}\sin(\theta/2)$, for $\theta\ne0$
\begin{equation}
F=-\frac{\sin\pi\alpha}{\sin(\theta/2)}e^{i(N+1/2)\theta},\qquad
|f|^2=\frac{\sin^2\pi\alpha}{2\pi k\sin^2(\theta/2)} .
\label{amp}
\end{equation}
Multiplication by $1-\cos\theta=2\sin^2(\theta/2)$ gives the constant $\sin^2(\pi\alpha)/(\pi k)$. Over a range $2\pi$ this is (\ref{ab}) again. The total outside a forward cone $|\theta|<\theta_c$ is
\begin{align*}
\sigma(\theta_c)&=2\int_{\theta_c}^{\pi}\frac{\sin^2\pi\alpha}{2\pi k\sin^2(\theta/2)}\,d\theta
=\frac{2\sin^2\pi\alpha}{\pi k}\cot\frac{\theta_c}2 .
\end{align*}
It grows as $1/\theta_c$, so the total cross section diverges for every non-integer $\alpha$. The same cone holds only the fraction $\theta_c/\pi$ of $\sigma_{\rm tr}$.

\subsection{What happens exactly forward}

Dividing by $1-e^{i\theta}$ leaves a possible delta function at $\theta=0$ undetermined. To find it, split $a_m=(\cos\pi\alpha-1)\pm i\sin\pi\alpha$, with the upper sign for $m>N$. The constant part sums to $2\pi(\cos\pi\alpha-1)\delta(\theta)$, and the rest gives (\ref{amp}). The delta function corrects the incident wave, which in this gauge is
\[
e^{ikx+i\alpha(\theta-\pi)},\qquad 0<\theta<2\pi .
\]
Its phase factor is $e^{\mp i\pi\alpha}$ on the two sides of the forward axis, with mean $\cos\pi\alpha$ instead of 1. At large $r$, the projection of this wave on a given $e^{im\theta}$ comes from the two points where $kr\cos\theta$ is stationary: $\theta=\pi$, which gives the incoming part and where the phase factor is 1, and $\theta=0$, which gives the outgoing part. The phase factor therefore changes the subtraction only in the forward direction, and (\ref{amp}) holds at all other angles. For integer $\alpha$ the delta function is all that can remain, and nothing is scattered to other angles.

Near the axis, $e^{ikx}$ and $e^{ikr}$ differ in phase by $kr(1-\cos\theta)\approx kr\theta^2/2$. Below $\theta\sim(kr)^{-1/2}$ they cannot be told apart, and the split into incident and scattered waves fails. This cone closes as $r\to\infty$, and its share of $\sigma_{\rm tr}$ vanishes with it.

Equation (\ref{amp}) was tested by summing the exact wave for $\alpha=0.3$ at $kr=2000$ and subtracting the incident wave. At $\theta=1$, 2 and 4 rad the remaining intensity agreed to within 2\%.

\section{A tube of finite radius}

Real flux has a width. Let the field be uniform inside radius $R$, so that the flux enclosed at $r<R$ is $\alpha r^2/R^2$, with $\alpha>0$. Put $z=\alpha r^2/R^2$. Because $r\,d/dr=2z\,d/dz$, the inner radial equation becomes
\[
zu_{zz}+u_z+\left[\frac{k^2R^2}{4\alpha}+\frac m2-\frac{m^2}{4z}-\frac z4\right]u=0 .
\]
Inserting $u=z^{|m|/2}e^{-z/2}g(z)$ removes the $1/z$ and $z$ terms:
\[
zg''+(b-z)g'-ag=0,\quad b=|m|+1,\quad a=\frac{b-m}2-\frac{k^2R^2}{4\alpha} .
\]
The regular solution is $g={}_1F_1(a,b,z)$. Let $\lambda=Ru'(R)/u(R)$ be its logarithmic slope at the edge. Outside, $u\propto J_\nu\cos\eta_m-Y_\nu\sin\eta_m$, and matching at $x=kR$ gives
\[
\tan\eta_m=\frac{xJ_\nu'-\lambda J_\nu}{xY_\nu'-\lambda Y_\nu},\qquad
\delta_m=\frac\pi2(|m|-\nu)+\eta_m .
\]

\textbf{Narrow limit.} At small $x$ and non-integer $\alpha$, $J_\nu\propto x^\nu$ and $Y_\nu\propto x^{-\nu}$, so
\[
\tan\eta_m\to-\frac{\nu-\lambda}{\nu+\lambda}\frac{J_\nu}{Y_\nu}\propto x^{2\nu}.
\]
The denominator cannot vanish. At $k=0$ the radial equation gives $(ruu')'=ru'^2+(m-z)^2u^2/r\ge0$, so $\lambda\ge0$. Hence $\eta_m\to0$, and the tube selects the regular solutions assumed for the line. For integer $\alpha$ the wave with $\nu=0$ has $Y_0\propto\ln x$, and its $\eta_m$ falls only as $1/|\ln x|$: at $\alpha=1$ and $kR=10^{-3}$, $k\sigma_{\rm tr}$ is still 0.13. This argument has no spin coupling to the field. In a test at $kR=10^{-8}$ with $\alpha=0.3$, 0.5 and 1.7, the tube agreed with (\ref{ab}) to within one part in $10^3$.

\textbf{Wide limit.} A classical path at impact parameter $b$ crosses a length $2\sqrt{R^2-b^2}$ of field $\alpha h/(e\pi R^2)$. The sideways momentum divided by $\hbar k$ is the deflection:
\[
\Theta=\frac{4\alpha}{kR}\sqrt{1-\frac{b^2}{R^2}} .
\]
For $kR\gg1$ and $\Theta\ll1$,
\begin{equation}
\sigma_{\rm tr}\approx\int_{-R}^{R}\frac{\Theta^2}2\,db=\frac{8\alpha^2}{k^2R^2}\,\frac{4R}3=\frac{32\alpha^2}{3k^2R} .
\label{wide}
\end{equation}
At $kR=40$ and $\alpha=1/2$ the wave calculation gives 0.9995 of this value. Waves with large $|m|$ hardly enter the tube, so they keep $\delta_m=\pm\pi\alpha/2$ modulo $\pi$. For non-integer $\alpha$, a finite radius therefore does not cure the divergence of $\sigma_{\rm tot}$. For $\alpha=2$ these shifts vanish modulo $\pi$ and the total is finite.

\section{Vortices above a dilute electron gas}

A type-II superconducting film over a GaAs electron gas gathers a magnetic field into vortices of flux $h/2e$, so $\alpha=1/2$. Take a density of $10^{10}\,{\rm cm^{-2}}$, a mean field of 1 mT and a temperature of 0.3 K. With two spin states,
\[
k=\sqrt{2\pi n}=0.02507\ {\rm nm^{-1}},\qquad
\sigma_{\rm tr}=\frac2k=79.8\ {\rm nm}
\]
for ideal lines. The vortex density is $n_v=B/(h/2e)=4.84\times10^7\,{\rm cm^{-2}}$, and the transport path is $1/(n_v\sigma_{\rm tr})=25.9\ \mu{\rm m}$. In (\ref{rho}) the wave number cancels:
\[
\mu=\frac{e}{2\hbar n_v}=1.57\times10^7\ {\rm cm^2/Vs}.
\]
At fixed vortex density this ideal mobility does not depend on electron density. While $\sigma_{\rm tr}$ is finite, the total cross section grows without limit as the excluded cone narrows: outside cones of $10^\circ$, $1^\circ$ and $0.1^\circ$ it is 290, 2910 and 29\,100 nm.

A vortex field at the gas has a radius of roughly 100 nm. At fixed $k$ and $\alpha$, the tube calculation gives:
\begin{center}
\begin{tabular}{cccc}
$R$ (nm) & $kR$ & $\sigma_{\rm tr}/$ideal & eq.~(\ref{wide})/ideal\\
10 & 0.25 & 0.980 & 5.32\\
30 & 0.75 & 0.868 & 1.77\\
100 & 2.51 & 0.484 & 0.532\\
300 & 7.52 & 0.175 & 0.177
\end{tabular}
\end{center}
The 100 nm tube lies much closer to the classical law than to the line. Its cross section is 38.6 nm and its vortex-limited mobility $3.2\times10^7\,{\rm cm^2/Vs}$. With a background mobility of $10^6\,{\rm cm^2/Vs}$, the sheet resistivity without vortices is 624 $\Omega$. Ideal lines would add 39.7 $\Omega$, or 6.4\%; the tubes add 19.2 $\Omega$, or 3.1\%.

Beside real structures, the inputs are rough. The density was chosen low to make $1/k$ long, and the background mobility assumes a very clean sample. Zero radius is the assumption that real vortices break most clearly, and replacing the line by a uniform tube of 100 nm halves the cross section here. At $10^{11}\,{\rm cm^{-2}}$ and the same radius, $kR$ would be 7.9, and (\ref{wide}) would leave about 17\% of the ideal cross section. The true field profile is not uniform, and this matters. If the flux enclosed within $r$ is $\alpha(1-d/\sqrt{r^2+d^2})$, as for a field spreading from a point at height $d$, the cross section is 0.34 of the ideal value when half the flux lies within the same radius as in the 100 nm tube (71 nm), and 0.15 when $d=100$ nm. The tube values are therefore estimates of size only.

Independent scattering is the next weak point. The vortex spacing is 1.44 $\mu$m, and the forward cone at that distance is about $(k\times1438\ {\rm nm})^{-1/2}=0.17$ rad. For ideal lines the far-field share $\theta_c/\pi$ of such a cone is 5\% of $\sigma_{\rm tr}$; for this part the wave scattered by one vortex is not yet separate from the incident wave when it reaches the next. The edge of the cone is gradual: at this distance the exact wave minus the incident wave has 0.54 of the intensity in (\ref{amp}) at 0.17 rad, 0.87 at 0.35 rad and 0.98 at 0.7 rad. Interference between vortices in regular order could also change the scattering at larger angles, and was not computed. The totals quoted for $1^\circ$ and $0.1^\circ$ exceed the spacing and do not describe separate vortices in this array.

Three other effects were estimated and are small. The thermal energy is 7\% of the Fermi energy, but averaging the tube's scattering rate over energy lowers it by 0.25\% relative to its value at the Fermi energy. This weighting takes the background lifetime as independent of energy; with a lifetime growing as $E^{3/2}$ the added resistivity would instead rise by about 1\%. The Zeeman energy in the tube's 66 mT field is 0.2\% of the Fermi energy. The Landau-level spacing in the mean field is 7\% of the thermal energy, so those levels are smeared out. The values behind these estimates are in the numerical output. Weak localization was left out and need not be small beside the 3.1\%. Its scale $e^2/\pi h$ is 0.8\% of the sheet conductivity, multiplied by a logarithm of order one, and with the background path $\ell=1.65\ \mu$m the field $\hbar/2e\ell^2=0.12$ mT lies below 1 mT. Its suppression by the flux would lower the resistivity by an amount of order 1\%, against the increase computed here. Interactions between the electrons were left out, and they are not weak at this density: the radius of the circle holding one electron is about 5.5 effective Bohr radii.

\section*{Computed values}
\begin{verbatim}
Hard disc, kR = 3.0: k*sigma_tot = 14.8268
Hard disc, kR = 3.0: k*sigma_tr = 9.4057
Electron density = 1.00e+10 cm^-2
Effective mass = 0.067 electron masses
Mean magnetic field = 1.00 mT
Temperature = 0.30 K
Background mobility = 1.00e+06 cm2/Vs
Rough vortex radius = 100 nm
Flux per vortex alpha = 0.500 (unit h/e)
Fermi wave number = 0.02507 nm^-1
Fermi wavelength = 250.7 nm
Fermi energy = 0.3573 meV
Vortex density = 4.836e+07 cm^-2
Vortex spacing = 1438 nm
Ideal line: sigma_tr = 79.79 nm
Ideal line: transport path = 25916 nm
Ideal line: vortex mobility = 1.571e+07 cm2/Vs
Ideal line: total outside 10.0 deg = 290.3 nm
Ideal line: total outside 1.0 deg = 2910.3 nm
Ideal line: total outside 0.1 deg = 29103.3 nm
Tube R = 10 nm: kR = 0.251, sigma_tr/ideal = 0.9796, small-deflection law = 5.3192
Tube R = 30 nm: kR = 0.752, sigma_tr/ideal = 0.8684, small-deflection law = 1.7731
Tube R = 100 nm: kR = 2.507, sigma_tr/ideal = 0.4841, small-deflection law = 0.5319
Tube R = 300 nm: kR = 7.520, sigma_tr/ideal = 0.1753, small-deflection law = 0.1773
Real tube: sigma_tr = 38.62 nm
Real tube: vortex mobility = 3.245e+07 cm2/Vs
Background sheet resistivity = 624.2 ohm
Added by ideal lines = 39.73 ohm
Added by real tubes = 19.23 ohm
Wide-tube test, kR = 40: quantum/classical = 0.9995
Forward cone angle 1/sqrt(k*spacing) = 0.167 rad
Share of ideal sigma_tr in that cone = 0.0530
Thermal energy / Fermi energy = 0.0724
Thermal mean rate / rate at Fermi energy = 0.9975
Field inside real tube = 65.8 mT
Zeeman energy / Fermi energy = 0.00235
Landau spacing / thermal energy = 0.0668
\end{verbatim}
